# Why an ideal infinite rotating-disc reactor deposits uniformly under transport control

**Question.** A disc spins in a reactor and throws gas outward across its surface. Every part of the surface consumes the precursor that reaches it, so gas moving towards the rim has already lost precursor on the way. Why does the film not become thinner with increasing radius, and what must hold for it to be uniform?

**Answer.** The outward flow does not carry a fixed stock of gas over an ever longer stretch of absorbing surface. It draws in new gas from above, and it does so at the same rate over every unit of area. The reason is that its horizontal speed grows in proportion to radius.

## The flow that supplies each area equally

Take an infinite plane disc turning at angular speed $\Omega$, with $z$ measured from the disc into the gas. The flow is steady, laminar and axisymmetric. The gas has constant density $\rho$ and kinematic viscosity $\nu$, and far from the disc it has no horizontal motion. The disc surface moves at speed $\Omega r$, which is linear in position. This suggests a gas velocity of the same kind,

$$
u_x=xf(z)-yg(z),\qquad u_y=xg(z)+yf(z),\qquad u_z=w(z).
$$

In polar components, $u_r=rf$ and $u_\theta=rg$. Whether such a flow is possible must be decided by the equations of motion.

Conservation of volume comes first. Since $\partial_xu_x=f$ and $\partial_yu_y=f$,

$$
2f+w'=0 .
$$

The horizontal flow spreads at the rate $2f$ at every point of a given plane. The axial flow that replaces the lost gas can therefore be independent of radius.

Next comes the horizontal momentum. The acceleration in the $x$ direction is

$$
\begin{aligned}
(\mathbf u\cdot\nabla)u_x
&=(xf-yg)f+(xg+yf)(-g)+w(xf'-yg')\\
&=x(f^2-g^2+wf')-y(2fg+wg').
\end{aligned}
$$

The viscous term is $\nu\nabla^2u_x=\nu(xf''-yg'')$.

The pressure needs an argument of its own. With gravity absorbed into $p$, the axial equation is

$$
ww'=-\frac1\rho\frac{\partial p}{\partial z}+\nu w'' .
$$

Hence $\partial p/\partial z$ depends on $z$ alone, and $p=p_1(z)+p_2(r)$. Far above the disc $f$, $g$ and their derivatives vanish, so the horizontal equation there requires $dp_2/dr=0$. Because $p_2$ does not depend on height, this holds at every height: there is no radial pressure gradient.

The $x$ equation must hold for all $x$ and $y$, so their coefficients vanish separately:

$$
f^2-g^2+wf'=\nu f'',\qquad 2fg+wg'=\nu g'' .
$$

The $y$ equation gives the same two conditions. Radius has cancelled, and the linear form is consistent with the full equations.

Now set

$$
\delta=\sqrt{\nu/\Omega},\quad z=\delta\zeta,\quad f=\Omega F,\quad g=\Omega G,\quad w=\sqrt{\nu\Omega}\,H .
$$

Since $\sqrt{\nu\Omega}/\delta=\Omega$ and $\nu/\delta^2=\Omega$, all physical constants drop out:

$$
H'=-2F,\qquad F''=F^2-G^2+HF',\qquad G''=2FG+HG',
$$

where primes now mean $d/d\zeta$. The disc is impermeable and does not slip, so $F(0)=H(0)=0$ and $G(0)=1$. Far away $F,G\to0$. These are five conditions for a fifth-order system, so the axial inflow is not chosen freely; it is part of the answer. On the standard von Karman branch, the one used here, the solution has

$$
F'(0)=0.5102,\qquad G'(0)=-0.6159,\qquad H(\infty)=-0.8845 .
$$

Near the wall the gas turns with the disc, and no pressure gradient supplies the inward force for circular motion. It moves outward, and the disc draws gas down at the speed $0.884\sqrt{\nu\Omega}$ at every radius.

## From uniform inflow to a uniform concentration

Let the precursor be dilute, with constant diffusivity $D$ and a uniform concentration $c_0$ far above. Transport control means that the surface consumes all that arrives, so $c=0$ at $z=0$. The steady balance is

$$
u_r\frac{\partial c}{\partial r}+u_z\frac{\partial c}{\partial z}
=D\left[\frac1r\frac{\partial}{\partial r}\left(r\frac{\partial c}{\partial r}\right)+\frac{\partial^2c}{\partial z^2}\right].
$$

Try $c=c_0\theta(\zeta)$. The radial velocity is not zero, but it multiplies a zero gradient. What remains is $\Omega H\theta'=(D/\delta^2)\theta''$. With the Schmidt number $\mathrm{Sc}=\nu/D$, this becomes

$$
\theta''=\mathrm{Sc}\,H\theta',\qquad \theta(0)=0,\quad\theta(\infty)=1 .
$$

Neither the equation nor its boundary conditions contain $r$.

This shows that a uniform solution exists. It remains to exclude a second, nonuniform one. Let $q$ be the difference of two bounded solutions that both approach $c_0$ uniformly in $r$ as $z\to\infty$. Then $q=0$ on the disc, and $Lq=0$ with $L=D\nabla^2-\mathbf u\cdot\nabla$. On a slab $0<z<Z$ define $\varphi=r^2+h(z)$, where

$$
Dh''-wh'=-4D,\qquad h(0)=h(Z)=0 .
$$

At an interior minimum of $h$ one would have $h'=0$ and $h''\ge0$, which contradicts this equation. Therefore $h\ge0$. Since $D\nabla^2r^2=4D$ and $\mathbf u\cdot\nabla r^2=2r^2f$,

$$
L\varphi=4D+Dh''-wh'-2r^2f=-2r^2f\le0,
$$

because the flow is outward, $f\ge0$.

Let $m$ be the largest value of $|q|$ on the top face, and let $\varepsilon>0$. The function $m+\varepsilon\varphi$ is at least $|q|$ on both faces. It also exceeds $|q|$ on a side wall of large enough radius, because $q$ is bounded and $\varphi$ grows as $r^2$. By the maximum principle, $|q|\le m+\varepsilon\varphi$ inside. At a fixed point let $\varepsilon\to0$, then let $Z\to\infty$, so that $m\to0$. Hence $q=0$, and the uniform field is the one bounded solution under these conditions.

## The flux

The equation for $\theta'$ is of first order, so

$$
\theta'(\zeta)=\theta'(0)\exp\left[\mathrm{Sc}\int_0^\zeta H(s)\,ds\right].
$$

Integrating from the disc to infinity, where $\theta$ has risen by one, fixes the wall slope:

$$
\theta'(0)=\left\{\int_0^\infty
\exp\left[\mathrm{Sc}\int_0^\zeta H(s)\,ds\right]d\zeta\right\}^{-1}.
$$

The flux towards the disc, counted positive, is

$$
J=D\left.\frac{\partial c}{\partial z}\right|_0
=\frac{Dc_0}{\delta}\theta'(0)
=c_0D\sqrt{\frac{\Omega}{\nu}}\;\theta'(0).
$$

At fixed gas properties and inlet concentration, faster rotation raises the rate as $\sqrt\Omega$ and leaves it uniform.

Two limits show what the integral contains. For large $\mathrm{Sc}$ the concentration layer lies close to the wall, where $F\approx a\zeta$ with $a=F'(0)$. Then $H'=-2a\zeta$, so $H\approx-a\zeta^2$, and

$$
\theta'(0)\approx\left[\int_0^\infty e^{-a\,\mathrm{Sc}\,\zeta^3/3}d\zeta\right]^{-1}
=\frac{(a\,\mathrm{Sc}/3)^{1/3}}{\Gamma(4/3)} .
$$

For small $\mathrm{Sc}$ the layer is much thicker than the flow layer, and $H\approx H(\infty)$ over most of it. The integral is then $1/(\mathrm{Sc}|H(\infty)|)$ to leading order, so $\theta'(0)\approx\mathrm{Sc}|H(\infty)|$.

Gases lie between these limits. For $\mathrm{Sc}=2.717$, the value used below, the full integral gives $\theta'(0)=0.6525$. The large-$\mathrm{Sc}$ formula gives $0.866$, about 33% more. It overstates the downward flow: at $\zeta=1$ it puts $H$ at $-0.51$, whereas the solution has $-0.266$.

## Where the expected depletion went

The precursor budget answers the original objection. From $H'=-2F$,

$$
H\theta'=(H\theta)'-H'\theta=(H\theta)'+2F\theta .
$$

Insert this in $\theta''=\mathrm{Sc}\,H\theta'$ and integrate over all heights. At the disc $H\theta=0$, and far away $\theta'=0$ and $\theta=1$. Thus $-\theta'(0)=\mathrm{Sc}\,[H(\infty)+2\int_0^\infty F\theta\,d\zeta]$, or

$$
-H(\infty)=\frac{\theta'(0)}{\mathrm{Sc}}+2\int_0^\infty F\theta\,d\zeta .
$$

On the left is the precursor brought down per unit area. On the right are the part deposited and the part added to the outward stream. For $\mathrm{Sc}=2.717$ the numbers are

$$
0.8845=0.2402+0.6443 .
$$

About 27% of the supply is deposited. The remaining 73% makes the outward stream grow with radius: the amount crossing a cylinder of radius $r$ is $2\pi r^2\int fc\,dz$. This stream is not used up along its path.

A single parcel of gas does change composition. Following it, $c$ changes at the rate $\mathbf u\cdot\nabla c=w\,dc/dz$, so the parcel loses precursor as it descends. But parcels at the same height have the same composition at all radii.

## What breaks the uniformity

Transport control by itself is not enough. To show this, keep the absorbing surface and the uniform inlet, but replace the flow by

$$
u_r=\frac{r^2}{R}\Omega F,\qquad u_z=\frac32\frac rR\sqrt{\nu\Omega}\,H .
$$

It also conserves volume: the radial part has divergence $3r\Omega F/R$, and $\partial_zu_z=\tfrac32(r/R)\Omega H'=-3r\Omega F/R$. It is a kinematic comparison, not a solution of the momentum equations. With $R$ and $\mathrm{Sc}$ as in the example below and the inlet at height $8\delta$, the computed flux at $0.8R$ is about 1.9 times that at $0.2R$. Uniformity is lost with the radius-independent axial velocity.

The inlet must be uniform too. Restore the von Karman flow, but let the concentration at height $8\delta$ vary as $1+0.1(r/R)^2$. At $0.8R$ the inlet is then 6.4% richer than on the axis, and the deposition is 2.4% higher. The streamlines show why the deposition varies less than the inlet, and give the rough size of the effect. Along one, $dr/dz=rf/w=-rw'/(2w)$, so $r^2|w|$ is constant. Gas found at $\zeta=1$ therefore entered at a radius smaller by the factor $\sqrt{0.266/0.884}=0.55$, where the inlet excess is smaller by $0.55^2=0.30$. For $\zeta=2$, where $H=-0.573$, the second factor is $0.65$. These heights would carry excesses of about 1.9% and 4.1% without diffusion, which bracket the computed value.

A finite surface reaction rate does not break uniformity if its rate constant $k$ is the same everywhere. Let $K=k\delta/D$, so that $\theta'(0)=K\theta_s$ with $\theta_s=\theta(0)$. Call the perfectly absorbing slope $S$. By linearity the new slope is $(1-\theta_s)S$. Equating it to $K\theta_s$ gives $\theta_s=S/(S+K)$ and

$$
\theta'(0)=\left(\frac1S+\frac1K\right)^{-1}.
$$

For $K=2$ this is $0.4920$, and a two-dimensional solution gives $0.4922$. If $k$ varies over the disc, for instance through temperature, so can the film. Transport control, $K\gg S$, protects against that variation.

## A worked case: gallium arsenide from trimethylgallium

Consider trimethylgallium in hydrogen at 76 Torr, with a 300 K inlet, a 900 K disc of radius 150 mm, 1000 rpm and a precursor mole fraction $X=10^{-4}$. These are rough values in the regime of rotating-disc growth. The transport data are also rough inputs: at 300 K the viscosity is $8.9\times10^{-6}$ Pa s, and the diffusivity is $0.40\ \mathrm{cm^2/s}$ at 1 atm. They scale as $T^{0.7}$ and $T^{1.7}/p$.

The basic model evaluates all properties at the mean temperature, 600 K:

$$
n=\frac{p}{RT}=2.031\ \mathrm{mol/m^3},\quad
\nu=35.3\ \mathrm{cm^2/s},\quad D=13.0\ \mathrm{cm^2/s}.
$$

Here, in the gas law, $R$ is the gas constant. The angular speed is $2\pi(1000/60)=104.7\ \mathrm{s^{-1}}$, so

$$
\delta=\sqrt{\frac{35.3\times10^{-4}}{104.7}}\ \mathrm m=5.81\ \mathrm{mm},
\qquad \mathrm{Sc}=2.717 .
$$

The concentration reaches 99% of its inlet value about 18 mm above the disc. With $c_0=Xn$,

$$
J=\frac{10^{-4}(2.031)(1.300\times10^{-3})(0.6525)}{5.807\times10^{-3}}
=2.97\times10^{-5}\ \mathrm{mol\,m^{-2}s^{-1}} .
$$

One precursor molecule supplies one gallium atom. The cubic cell, whose edge $a_0$ is taken as 0.565 nm in the calculation, holds four formula units, so the molar volume is $N_A a_0^3/4\approx27.2\ \mathrm{cm^3/mol}$. The product is about $8.1\times10^{-10}$ m/s, a growth rate of about $2.9\ \mu$m/h, or 48 nm/min.

Uniformity was tested without assuming it. The equation for $c(r,z)$ was solved with an absorbing area of radius 150 mm, an inert wall beyond it, and a uniform inlet at $8\delta$. The infinite-disc flow was retained. Leaving out the outermost $\delta$ of the absorbing area, the flux varied by less than one part in $10^4$. The wall slope on the axis was 0.6528, against 0.6525 from the integral. The flux departed by more than 1% from its axial value only within about 2 mm of the edge, on a radial grid of 0.46 mm.

## What the constant-property model leaves out

The gas warms from 300 to 900 K, so constant properties are a crude assumption. They are not what makes the film uniform. If density $\rho$ and viscosity $\mu$ vary with height alone, the same velocity form gives

$$
2\rho f+(\rho w)'=0,\qquad
\rho(f^2-g^2+wf')=(\mu f')',\qquad
\rho(2fg+wg')=(\mu g')' ,
$$

with primes again meaning $d/dz$. The shear stress $\mu(xf'-yg')$ supplies the right-hand sides; the in-plane stresses depend on $z$ alone and exert no horizontal force. For a uniform disc temperature, the heat equation $\rho c_pwT'=(\kappa T')'$, with heat capacity $c_p$ and conductivity $\kappa$, also contains no radius. The precursor equation, with thermal diffusion factor $\alpha$, is

$$
nwX'=\left[nD\left(X'+\alpha X\frac{T'}{T}\right)\right]' .
$$

Here $X$ is the local mole fraction. Solving these equations with Prandtl number 0.69 and $\alpha=0$ lowers the growth rate by about 4%, to $2.8\ \mu$m/h. Setting $\alpha=1$, a rough value, lowers it by roughly a further 13%, to $2.4\ \mu$m/h. Positive $\alpha$ drives the heavy precursor towards colder gas, away from the disc. Both effects change the rate and leave it independent of radius.

Transport control itself has a condition. Without thermal diffusion, a 10% loss of flux corresponds to a mole fraction of $0.1X$ at the wall. Equating the remaining flux $0.9J$ to the rate of reactive collisions gives the reaction probability

$$
s=\frac{9J}{Xn_w\bar v/4}\approx0.019,\qquad n_w=\frac{p}{RT_w},
$$

where $X$ is again the inlet fraction, $T_w=900$ K, and $\bar v$ is the mean thermal speed of the precursor at that temperature. In this estimate, the surface must react with more than about 2% of the molecules that strike it to keep the loss below 10%.

A real reactor differs most plainly in being finite. The variable-property flow demands an inlet speed of about 0.27 m/s. Over the disc area this is roughly 100 standard litres per minute (273.15 K, 1 atm). If the chamber supplies a different amount, its flow cannot match this solution everywhere, but that alone need not destroy uniformity. When gas enters evenly and without swirl through an inlet parallel to the disc at a finite height, the same linear velocity form still solves the equations, now with a pressure term proportional to $r^2$, and the flux remains independent of radius. For constant properties and an inlet at $8\delta$, doubling the supply raises $\theta'(0)$ from 0.653 to 0.704; halving it gives 0.638 and turns the radial flow inward in part of the gap. Buoyancy is balanced by a height-dependent pressure above an infinite disc, but in a chamber it can drive circulation. Its size relative to axial inertia is estimated by $g_0(\Delta T/T)/(\nu^{1/2}\Omega^{3/2})$, with $g_0$ the gravitational acceleration and $\Delta T=600$ K. This is 0.15 if $\nu$ and $T$ are taken at 600 K, but about 0.6 if they are taken at the inlet, so buoyancy cannot be dismissed on this estimate. The rotational Reynolds number $\Omega R^2/\nu$, where $R$ is the disc radius and $\nu$ is taken at the inlet, is about 2200. In linear theory for the constant-property flow, small travelling waves begin to grow at a value between about 3600 and 5600. The laminar flow assumed here lies below that range, but not by a wide margin.

The 2 mm edge zone describes diffusion in an undisturbed flow. Distortion of the flow at the rim, recirculation, uneven heating, gas-phase reactions and the influence of arsine on the gas properties were not computed. The growth rate is therefore a model estimate, and the nonuniformity of a particular chamber does not follow from it. Further values are listed in the numerical output.

## Computed results

```
Pressure: 76 Torr; rotation: 1000 rpm
Angular speed: 104.72 rad/s
Inlet, film, disc temperatures: 300, 600, 900 K
Disc radius: 150 mm; precursor fraction: 1.0e-04
Hydrogen viscosity at 300 K: 8.90e-06 Pa s
Precursor diffusivity at 300 K, 1 atm: 0.40 cm2/s
Prandtl number: 0.69; GaAs lattice constant: 0.565 nm
Film molar density: 2.0311 mol/m3
Film kinematic viscosity: 35.309 cm2/s
Film precursor diffusivity: 12.996 cm2/s
Schmidt number: 2.7169
Length delta: 5.807 mm; radius/delta: 25.83
F'(0), G'(0): 0.51023, -0.61592
Far axial value H: -0.88446
zeta=0.5: F=0.1536, H=-0.0919, theta=0.3224
zeta=1.0: F=0.1802, H=-0.2655, theta=0.6052
zeta=2.0: F=0.1189, H=-0.5732, theta=0.9154
zeta=4.0: F=0.0257, H=-0.8251, theta=0.9987
Height where theta=0.99: 17.83 mm
Wall slope theta'(0), boundary solve: 0.652516
Wall slope theta'(0), integral: 0.652516
Scaled supply, deposition, outward loss: 0.88446, 0.24017, 0.64429
Captured fraction of axial supply: 0.2715
2D wall slope at axis: 0.652809
2D relative flux spread, edge delta excluded: 1.14e-05
Edge zone with over 1% change: 2.0 mm
Radial grid spacing: 0.46 mm
Kinetic test rate (scaled): 2.0
Kinetic flux, 2D and series formula: 0.49216, 0.49200
Kinetic flux relative spread: 1.11e-04
Nonsimilar flow: flux ratio 0.8R/0.2R: 1.869
Inlet 1+0.1(r/R)^2: flux rise at 0.8R: 2.42 %
Constant-property molar flux: 2.966e-05 mol/(m2 s)
GaAs molar volume: 27.15 cm3/mol
Growth, constant properties: 2.900 um/h = 48.3 nm/min
Growth, variable properties: 2.785 um/h
Change from variable properties: -4.0 %
Thermal diffusion factor: 1.0
Growth with thermal diffusion too: 2.431 um/h
Further change from thermal diffusion: -12.7 %
Inlet speed demanded by hot disc: 0.272 m/s
Supply demanded (273.15 K, 1 atm): 105.1 standard L/min
Buoyancy/axial-inertia ratio: 0.154
Rotational Reynolds number, inlet gas: 2168
Reaction probability for 10% flux loss: 0.0194
```
